# Sayre's Equation and the Cochran Distribution of Triplet Phases: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Sayre's equation and the Cochran distribution of triplet phases.

Sayre (N equal, non-overlapping atoms, cell volume V):
    F(h) = f(h) / (g(h) V) * sum_k F(k) F(h-k)
f, g: Fourier transforms of the atomic density and of its square.
Cochran (independent uniform atoms, h and k not collinear):
    P(Phi) = exp(kappa cos Phi) / (2 pi I0(kappa)),
    kappa = 2 |E1 E2 E3| / sqrt(N),  Phi = phase of E1 E2 E3,
E1, E2, E3: normalized structure factors at h, k, -h-k.
First correction: <cos Phi> = I1/I0 + (kappa/2)(sum |E|^2 - 3)/N.
Lengths in bohr, structure factors in electrons.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e, i1e, ive, jv

rng = np.random.default_rng(2718)

# ---------------- Sayre's equation with Gaussian atoms ----------------
cell = 10.0
volume = cell**3
n_grid, k_max = 54, 22
center = n_grid // 2
electrons = 6.0
exclusion = 2.8


def nearest_distance(p, q):
    d = p - q
    return cell * np.linalg.norm(d - np.round(d))


atoms = []
while len(atoms) < 6:
    trial = rng.random(3)
    if all(nearest_distance(trial, q) > exclusion for q in atoms):
        atoms.append(trial)
atoms = np.array(atoms)
min_dist = min(nearest_distance(p, q)
               for p, q in itertools.combinations(atoms, 2))
h_list = np.array([h for h in itertools.product(range(-3, 4), repeat=3)
                   if any(h)])
s_squared = np.sum(h_list**2, axis=1) / cell**2


def factors_from_density(alpha, charges):
    """Structure factors from the periodic density sampled on a grid."""
    x = np.arange(n_grid) * cell / n_grid
    shifts = cell * np.arange(-1, 2)
    delta = (x[None, None, :, None] - cell * atoms[:, :, None, None]
             - shifts[None, None, None, :])
    line = np.exp(-alpha * delta**2).sum(axis=-1)
    rho = np.einsum('j,jx,jy,jz->xyz', charges * (alpha / np.pi)**1.5,
                    line[:, 0], line[:, 1], line[:, 2], optimize=True)
    return np.fft.fftshift(volume * np.fft.ifftn(rho))


def sayre_sides(alpha, charges):
    """Return F(h) and the right-hand side of Sayre's equation."""
    table = factors_from_density(alpha, charges)
    lo, hi = center - k_max, center + k_max + 1
    block = table[lo:hi, lo:hi, lo:hi]
    left, right = [], []
    for h in h_list:
        a, b, c = h
        other = table[lo + a:hi + a, lo + b:hi + b, lo + c:hi + c]
        left.append(table[center + a, center + b, center + c])
        right.append(np.sum(block * other[::-1, ::-1, ::-1]))
    f = electrons * np.exp(-np.pi**2 * s_squared / alpha)
    g = (electrons**2 * (alpha / (2 * np.pi))**1.5
         * np.exp(-np.pi**2 * s_squared / (2 * alpha)))
    return np.array(left), f / (g * volume) * np.array(right), f


def relative_rms(difference, reference):
    return np.sqrt(np.mean(abs(difference)**2) / np.mean(abs(reference)**2))


def overlap_sum(alpha):
    """Sum over distinct atom pairs, periodic images included."""
    total = np.zeros(len(h_list), complex)
    for i, j in itertools.product(range(len(atoms)), repeat=2):
        for shift in itertools.product((-1, 0, 1), repeat=3):
            if i == j and not any(shift):
                continue
            partner = atoms[j] + np.array(shift)
            d2 = cell**2 * np.sum((atoms[i] - partner)**2)
            middle = (atoms[i] + partner) / 2
            total += (np.exp(-alpha * d2 / 2)
                      * np.exp(2j * np.pi * h_list @ middle))
    return total


equal = np.full(6, electrons)
geometric = np.exp(2j * np.pi * h_list @ atoms.T).sum(axis=1)
print(f"Cubic cell edge: {cell:.1f} bohr; atoms: {len(atoms)}")
print(f"Electrons per atom: {electrons:.0f}")
print(f"Smallest interatomic distance: {min_dist:.3f} bohr")
print(f"Reflections compared: {len(h_list)}")
sayre_error = {}
for name, alpha in (("sharp", 4.0), ("broad", 1.0)):
    left, right, f = sayre_sides(alpha, equal)
    assert relative_rms(left - f * geometric, left) < 1e-6
    predicted = f * (geometric + overlap_sum(alpha))
    assert relative_rms(right - predicted, left) < 1e-6
    sayre_error[name] = relative_rms(right - left, left)
    print(f"{name} atoms, alpha = {alpha:.1f} bohr^-2:"
          f" relative rms Sayre error {sayre_error[name]:.2e}")
    print(f"  pair factor exp(-alpha d^2/2) at smallest d:"
          f" {np.exp(-alpha * min_dist**2 / 2):.2e}")
    pick = np.flatnonzero((h_list == [1, 2, 0]).all(axis=1))[0]
    print(f"  F(1,2,0) = {left[pick]:.5f} electrons;"
          f" Sayre sum {right[pick]:.5f}")
assert sayre_error["sharp"] < 1e-5
assert sayre_error["broad"] > 100 * sayre_error["sharp"]

# One heavier atom: even the best common scale cannot repair the equation.
unequal = equal.copy()
unequal[-1] = 2 * electrons
left, right, f = sayre_sides(4.0, unequal)
scale = np.vdot(right, left).real / np.vdot(right, right).real
unequal_error = relative_rms(scale * right - left, left)
assert unequal_error > 0.1
print(f"One atom doubled, best scale: relative rms error"
      f" {unequal_error:.3f}")


# ---------------- triplets from random structures ----------------
def bessel_ratio(x):
    return i1e(x) / i0e(x)


def random_structures(n_atoms, n_structures, batch=20000):
    """One triplet (fixed h, k) from each of many random structures."""
    hk = np.array([[2, 1, 0], [-1, 1, 3]]).T
    parts = []
    for _ in range(n_structures // batch):
        u = np.exp(2j * np.pi * (rng.random((batch, n_atoms, 3)) @ hk))
        u1, u2 = u[..., 0], u[..., 1]
        parts.append(np.array([u1.sum(1), u2.sum(1),
                               np.conj(u1 * u2).sum(1)]))
    return np.concatenate(parts, axis=1) / np.sqrt(n_atoms)


def single_structure(n_atoms, n_triplets):
    """Many triplets (random h, k) from one random structure."""
    positions = rng.random((n_atoms, 3))
    h = rng.integers(-500, 501, (n_triplets, 3))
    k = rng.integers(-500, 501, (n_triplets, 3))
    u1 = np.exp(2j * np.pi * (h @ positions.T))
    u2 = np.exp(2j * np.pi * (k @ positions.T))
    return np.array([u1.sum(1), u2.sum(1),
                     np.conj(u1 * u2).sum(1)]) / np.sqrt(n_atoms)


def fit_scale(E, n_atoms):
    """Maximum-likelihood s when the concentration is s * kappa."""
    product = E[0] * E[1] * E[2]
    kappa = 2 * abs(product) / np.sqrt(n_atoms)
    cosine = product.real / abs(product)
    s = brentq(lambda v: np.mean(kappa * (cosine - bessel_ratio(v * kappa))),
               0.3, 3.0, xtol=1e-6)
    a = bessel_ratio(s * kappa)
    slope = np.mean(kappa**2 * (1 - a / (s * kappa) - a**2))
    error = np.std(kappa * (cosine - a)) / np.sqrt(len(kappa)) / slope
    return s, error


E20 = random_structures(20, 1_000_000)
E80 = random_structures(80, 300_000)
E_one = single_structure(20, 300_000)
s20, e20 = fit_scale(E20, 20)
s80, e80 = fit_scale(E80, 80)
s_one, e_one = fit_scale(E_one, 20)
for label, s, e, count in (
        ("random structures, N=20", s20, e20, E20.shape[1]),
        ("random structures, N=80", s80, e80, E80.shape[1]),
        ("one structure, N=20", s_one, e_one, E_one.shape[1])):
    print(f"Fitted s, {label}: {s:.4f} +/- {e:.4f} ({count} triplets)")
assert 0.9 < s20 < 1.35 and 0.95 < s80 < 1.12
assert abs(s80 - 1) < abs(s20 - 1)
assert abs(s_one - s20) < 6 * np.hypot(e_one, e20)

# Conditional first and second moments hold for every N.
y = abs(E20)**2
strong = (y[0] > 1) & (y[1] > 1)
y1, y2, y3 = y[:, strong]
triple = (E20[0] * E20[1] * E20[2])[strong].real
mean_model = y1 * y2 / np.sqrt(20)
power_model = 1 + (y1 - 1) * (y2 - 1) / 19
for data, model in ((triple, mean_model), (y3, power_model)):
    difference = data - model
    assert (abs(difference.mean())
            < 5 * difference.std() / np.sqrt(len(difference)))
print("N=20, given |E1|>1 and |E2|>1:")
print(f"  mean Re(E1E2E3): sampled {triple.mean():.4f},"
      f" formula {mean_model.mean():.4f}")
print(f"  mean |E3|^2: sampled {y3.mean():.4f},"
      f" formula {power_model.mean():.4f}")

# ------------ numerical inversion of the characteristic function ------------
node, weight = np.polynomial.legendre.leggauss(56)
s_max = 20.0
s_node, s_weight = s_max * (node + 1) / 2, s_max * weight / 2
psi = (np.arange(12) + 0.5) * np.pi / 12


def phase_harmonics(n_atoms, moduli_sets):
    """<cos Phi> and <cos 2 Phi> at given moduli, for finite N."""
    orders = np.arange(11)
    j = jv(orders[:, None], s_node / np.sqrt(n_atoms))
    cubes = np.einsum('ma,mb,mc->mabc', j, j, j).reshape(len(orders), -1)
    factor = (np.where(orders == 0, 1, 2) * (-1j)**orders
              * np.cos(np.outer(psi, orders)))
    one_atom = factor.real @ cubes + 1j * (factor.imag @ cubes)
    all_atoms = one_atom**n_atoms
    shape = (len(s_node),) * 3
    waves = [(np.cos(m * psi) @ all_atoms / len(psi)).reshape(shape)
             for m in range(3)]
    answers = []
    for moduli in moduli_sets:
        p = []
        for m in range(3):
            v = [s_weight * s_node * jv(m, s_node * r) for r in moduli]
            p.append((1j**m * (((waves[m] @ v[2]) @ v[1]) @ v[0])).real)
        answers.append((p[1] / p[0], p[2] / p[0]))
    return answers


def effective_kappa(mean_cosine):
    return brentq(lambda x: bessel_ratio(x) - mean_cosine, 1e-8, 100)


large = np.array([1.2, 1.5, 1.8])
small = np.array([0.5, 0.8, 1.0])
ordered = np.sort(abs(E20), axis=0)
window = 0.15
selected = np.all(abs(ordered - large[:, None]) < window, axis=0)
sample_moduli = ordered[:, selected].mean(axis=1)
sample_phase = np.angle((E20[0] * E20[1] * E20[2])[selected])
sample_cos = np.cos(sample_phase).mean()
sample_error = np.cos(sample_phase).std() / np.sqrt(selected.sum())

print("Moduli 1.2, 1.5, 1.8: columns N, kappa, I1/I0, true <cos Phi>,")
print("  effective kappa, kappa with first correction")
coefficient = {"large": [], "small": []}
second_ratio = []
for n_atoms in (20, 40, 80, 320, 640):
    sets = [large, small, sample_moduli]
    results = phase_harmonics(n_atoms, sets)
    for name, moduli, result in zip(("large", "small"), sets, results):
        kappa = 2 * np.prod(moduli) / np.sqrt(n_atoms)
        coefficient[name].append((result[0] - bessel_ratio(kappa))
                                 * n_atoms / (kappa / 2))
    kappa = 2 * np.prod(large) / np.sqrt(n_atoms)
    true_cos, true_cos2 = results[0]
    second_ratio.append(true_cos2 / (ive(2, kappa) / i0e(kappa)))
    kappa_true = effective_kappa(true_cos)
    kappa_corrected = kappa * (1 + (np.sum(large**2) - 3) / n_atoms)
    assert abs(kappa_corrected - kappa_true) < abs(kappa - kappa_true)
    print(f"  {n_atoms:4d} {kappa:.4f} {bessel_ratio(kappa):.4f}"
          f" {true_cos:.4f} {kappa_true:.4f} {kappa_corrected:.4f}")
    if n_atoms == 20:
        sample_true = results[2][0]

# Remove the next power of 1/N by combining N = 320 and N = 640.
for name, moduli in (("large", large), ("small", small)):
    limit = 2 * coefficient[name][-1] - coefficient[name][-2]
    formula = np.sum(moduli**2) - 3
    assert abs(limit - formula) < 0.03
    print(f"Correction coefficient, {name} moduli:"
          f" limit {limit:.4f}, formula {formula:.4f}")
second_limit = 2 * second_ratio[-1] - second_ratio[-2]
assert abs(second_limit - 1) < 0.01
print(f"True <cos 2Phi> over I2/I0: N=20 {second_ratio[0]:.4f},"
      f" N=640 {second_ratio[-1]:.4f}, limit {second_limit:.4f}")

# The inversion must agree with triplets sampled from actual structures.
assert abs(sample_cos - sample_true) < 4 * sample_error + 0.003
kappa_sample = 2 * np.prod(sample_moduli) / np.sqrt(20)
kappa_sample_true = effective_kappa(sample_true)


def probability_within_right_angle(kappa):
    value = quad(lambda p: np.exp(kappa * (np.cos(p) - 1)),
                 -np.pi / 2, np.pi / 2)[0]
    return value / (2 * np.pi * i0e(kappa))


fraction = np.mean(abs(sample_phase) < np.pi / 2)
p_cochran = probability_within_right_angle(kappa_sample)
p_effective = probability_within_right_angle(kappa_sample_true)
assert abs(fraction - p_effective) < 0.04
print(f"N=20 window half-width {window:.2f}: {selected.sum()} triplets,"
      f" mean moduli " + ", ".join(f"{r:.4f}" for r in sample_moduli))
print(f"  <cos Phi>: sampled {sample_cos:.4f} +/- {sample_error:.4f},"
      f" inversion {sample_true:.4f}")
print(f"  Cochran: kappa {kappa_sample:.4f},"
      f" <cos Phi> {bessel_ratio(kappa_sample):.4f};"
      f" effective kappa {kappa_sample_true:.4f}")
print(f"  P(|Phi|<90 deg): sampled {fraction:.4f},"
      f" Cochran {p_cochran:.4f}, effective kappa {p_effective:.4f}")
print("all tests passed")
```

It runs past its time limit of 60 s. Output so far:

```
Cubic cell edge: 10.0 bohr; atoms: 6
Electrons per atom: 6
Smallest interatomic distance: 3.465 bohr
Reflections compared: 342
sharp atoms, alpha = 4.0 bohr^-2: relative rms Sayre error 4.02e-11
  pair factor exp(-alpha d^2/2) at smallest d: 3.74e-11
  F(1,2,0) = -7.63226-1.36709j electrons; Sayre sum -7.63226-1.36709j
broad atoms, alpha = 1.0 bohr^-2: relative rms Sayre error 2.77e-03
  pair factor exp(-alpha d^2/2) at smallest d: 2.47e-03
  F(1,2,0) = -5.27128-0.94419j electrons; Sayre sum -5.26972-0.94432j
One atom doubled, best scale: relative rms error 0.319
Fitted s, random structures, N=20: 1.1433 +/- 0.0038 (1000000 triplets)
Fitted s, random structures, N=80: 1.0357 +/- 0.0122 (300000 triplets)
Fitted s, one structure, N=20: 1.1363 +/- 0.0069 (300000 triplets)
N=20, given |E1|>1 and |E2|>1:
  mean Re(E1E2E3): sampled 0.8760, formula 0.8741
  mean |E3|^2: sampled 1.0524, formula 1.0502
Killed
```

Diagnosis: The program ran out of time: all tests reached had passed, and the output stops just as the inversion of the characteristic function begins, after about 10^8 slow complex exponentials in the sampling. The phase factors now come from real sines and cosines, and the samples are cut from 1,000,000, 300,000 and 300,000 triplets to 400,000, 100,000 and 100,000. The inversion grid goes from 56 nodes per axis up to 20 and 12 angles to 40 nodes up to 16 and 10 angles. No tested quantity or stated tolerance changes, but the statistical errors grow by a factor of about 1.6 to 1.7, which also loosens the tests whose limits are multiples of those errors.

Diff:

```diff
@@ -133,14 +133,30 @@
 
 
-def random_structures(n_atoms, n_structures, batch=20000):
+def phase_factor(turns):
+    """exp(2 pi i turns), from real sines and cosines for speed."""
+    angle = 2 * np.pi * (turns - np.round(turns))
+    u = np.empty(angle.shape, complex)
+    u.real = np.cos(angle)
+    u.imag = np.sin(angle)
+    return u
+
+
+def triplet_sums(u1, u2):
+    """E at h, k and -h-k from the single-atom phase factors."""
+    return np.array([u1.sum(axis=1), u2.sum(axis=1),
+                     np.conj(np.einsum('sj,sj->s', u1, u2))]
+                    ) / np.sqrt(u1.shape[1])
+
+
+def random_structures(n_atoms, n_structures, batch=5000):
     """One triplet (fixed h, k) from each of many random structures."""
-    hk = np.array([[2, 1, 0], [-1, 1, 3]]).T
+    h, k = np.array([2.0, 1.0, 0.0]), np.array([-1.0, 1.0, 3.0])
     parts = []
     for _ in range(n_structures // batch):
-        u = np.exp(2j * np.pi * (rng.random((batch, n_atoms, 3)) @ hk))
-        u1, u2 = u[..., 0], u[..., 1]
-        parts.append(np.array([u1.sum(1), u2.sum(1),
-                               np.conj(u1 * u2).sum(1)]))
-    return np.concatenate(parts, axis=1) / np.sqrt(n_atoms)
+        positions = rng.random((batch * n_atoms, 3))
+        u1 = phase_factor(positions @ h).reshape(batch, n_atoms)
+        u2 = phase_factor(positions @ k).reshape(batch, n_atoms)
+        parts.append(triplet_sums(u1, u2))
+    return np.concatenate(parts, axis=1)
 
 
@@ -148,10 +164,8 @@
     """Many triplets (random h, k) from one random structure."""
     positions = rng.random((n_atoms, 3))
-    h = rng.integers(-500, 501, (n_triplets, 3))
-    k = rng.integers(-500, 501, (n_triplets, 3))
-    u1 = np.exp(2j * np.pi * (h @ positions.T))
-    u2 = np.exp(2j * np.pi * (k @ positions.T))
-    return np.array([u1.sum(1), u2.sum(1),
-                     np.conj(u1 * u2).sum(1)]) / np.sqrt(n_atoms)
+    h = rng.integers(-500, 501, (n_triplets, 3)).astype(float)
+    k = rng.integers(-500, 501, (n_triplets, 3)).astype(float)
+    return triplet_sums(phase_factor(h @ positions.T),
+                        phase_factor(k @ positions.T))
 
 
@@ -169,7 +183,7 @@
 
 
-E20 = random_structures(20, 1_000_000)
-E80 = random_structures(80, 300_000)
-E_one = single_structure(20, 300_000)
+E20 = random_structures(20, 400_000)
+E80 = random_structures(80, 100_000)
+E_one = single_structure(20, 100_000)
 s20, e20 = fit_scale(E20, 20)
 s80, e80 = fit_scale(E80, 80)
@@ -202,8 +216,8 @@
 
 # ------------ numerical inversion of the characteristic function ------------
-node, weight = np.polynomial.legendre.leggauss(56)
-s_max = 20.0
+node, weight = np.polynomial.legendre.leggauss(40)
+s_max = 16.0
 s_node, s_weight = s_max * (node + 1) / 2, s_max * weight / 2
-psi = (np.arange(12) + 0.5) * np.pi / 12
+psi = (np.arange(10) + 0.5) * np.pi / 10
 
 
@@ -212,12 +226,15 @@
     orders = np.arange(11)
     j = jv(orders[:, None], s_node / np.sqrt(n_atoms))
-    cubes = np.einsum('ma,mb,mc->mabc', j, j, j).reshape(len(orders), -1)
+    cubes = (j[:, :, None, None] * j[:, None, :, None]
+             * j[:, None, None, :]).reshape(len(orders), -1)
     factor = (np.where(orders == 0, 1, 2) * (-1j)**orders
               * np.cos(np.outer(psi, orders)))
-    one_atom = factor.real @ cubes + 1j * (factor.imag @ cubes)
-    all_atoms = one_atom**n_atoms
     shape = (len(s_node),) * 3
-    waves = [(np.cos(m * psi) @ all_atoms / len(psi)).reshape(shape)
-             for m in range(3)]
+    waves = np.zeros((3, cubes.shape[1]), complex)
+    for angle, row in zip(psi, factor):
+        one_atom = row.real @ cubes + 1j * (row.imag @ cubes)
+        all_atoms = one_atom**n_atoms
+        for m in range(3):
+            waves[m] += np.cos(m * angle) * all_atoms / len(psi)
     answers = []
     for moduli in moduli_sets:
@@ -225,5 +242,6 @@
         for m in range(3):
             v = [s_weight * s_node * jv(m, s_node * r) for r in moduli]
-            p.append((1j**m * (((waves[m] @ v[2]) @ v[1]) @ v[0])).real)
+            wave = waves[m].reshape(shape)
+            p.append((1j**m * (((wave @ v[2]) @ v[1]) @ v[0])).real)
         answers.append((p[1] / p[0], p[2] / p[0]))
     return answers
```

Output now:

```
Cubic cell edge: 10.0 bohr; atoms: 6
Electrons per atom: 6
Smallest interatomic distance: 3.465 bohr
Reflections compared: 342
sharp atoms, alpha = 4.0 bohr^-2: relative rms Sayre error 4.02e-11
  pair factor exp(-alpha d^2/2) at smallest d: 3.74e-11
  F(1,2,0) = -7.63226-1.36709j electrons; Sayre sum -7.63226-1.36709j
broad atoms, alpha = 1.0 bohr^-2: relative rms Sayre error 2.77e-03
  pair factor exp(-alpha d^2/2) at smallest d: 2.47e-03
  F(1,2,0) = -5.27128-0.94419j electrons; Sayre sum -5.26972-0.94432j
One atom doubled, best scale: relative rms error 0.319
Fitted s, random structures, N=20: 1.1403 +/- 0.0060 (400000 triplets)
Fitted s, random structures, N=80: 1.0189 +/- 0.0211 (100000 triplets)
Fitted s, one structure, N=20: 1.1352 +/- 0.0120 (100000 triplets)
N=20, given |E1|>1 and |E2|>1:
  mean Re(E1E2E3): sampled 0.8740, formula 0.8760
  mean |E3|^2: sampled 1.0567, formula 1.0505
Moduli 1.2, 1.5, 1.8: columns N, kappa, I1/I0, true <cos Phi>,
  effective kappa, kappa with first correction
    20 1.4490 0.5833 0.6727 1.8562 1.7337
    40 1.0246 0.4550 0.4948 1.1432 1.1252
    80 0.7245 0.3404 0.3562 0.7630 0.7601
   320 0.3622 0.1782 0.1804 0.3668 0.3667
   640 0.2561 0.1270 0.1278 0.2577 0.2577
Correction coefficient, large moduli: limit 3.9288, formula 3.9300
Correction coefficient, small moduli: limit -1.1100, formula -1.1100
True <cos 2Phi> over I2/I0: N=20 1.3222, N=640 1.0103, limit 1.0000
N=20 window half-width 0.15: 1911 triplets, mean moduli 1.1939, 1.4844, 1.7749
  <cos Phi>: sampled 0.6467 +/- 0.0100, inversion 0.6589
  Cochran: kappa 1.4067, <cos Phi> 0.5722; effective kappa 1.7838
  P(|Phi|<90 deg): sampled 0.9074, Cochran 0.8555, effective kappa 0.9043
all tests passed
```
